# Choosing the checkerboard hopping factorization in auxiliary-field Monte Carlo: verification in Python

```python
"""Checkerboard factorization of the hopping exponential exp(-step*K).

Result under test: K is split into families K_f of disjoint bonds. Each bond
is propagated by [[cosh, sinh], [sinh, cosh]] of (step*hopping).
  plain product      P = exp(-step*K_1) ... exp(-step*K_F)
  symmetric product  S = half steps of K_1..K_(F-1) around a full step of K_F
Both cost O(N) per vector and have exact inverses. The leading errors are
  P - exp(-step*K) = step^2/2 * sum_(f<g) [K_f, K_g] + O(step^3)
  S = exp(-step*(K + step^2*C + O(step^4))), C made of double commutators.
For uniform hopping t the levels are, per lattice direction,
  -(2/step) * arcsinh(sinh(step*t) * cos(q)).
Units: t = 1; energies in t, time steps and inverse temperature in 1/t.
"""
from itertools import combinations
import numpy as np
from scipy.linalg import expm

rng = np.random.default_rng(7)


def square_families(length, hopping):
    """Four families of disjoint bonds on a periodic square lattice."""
    y, x = np.divmod(np.arange(length**2), length)
    right = y * length + (x + 1) % length
    up = ((y + 1) % length) * length + x
    families = []
    for coordinate, partner in ((x, right), (y, up)):
        for parity in (0, 1):
            first = np.flatnonzero(coordinate % 2 == parity)
            families.append((first, partner[first], hopping(first.size)))
    return families


def family_matrix(family, size):
    i, j, hop = family
    matrix = np.zeros((size, size))
    matrix[i, j] = -hop
    matrix[j, i] = -hop
    return matrix


def sweep(columns, family, step):
    """Multiply columns in place by the exponential of one family."""
    i, j, hop = family
    c = np.cosh(step * hop)[:, None]
    s = np.sinh(step * hop)[:, None]
    a, b = columns[i], columns[j]
    columns[i] = c * a + s * b
    columns[j] = s * a + c * b


def plain(columns, families, step):
    out = columns.copy()
    for family in reversed(families):
        sweep(out, family, step)
    return out


def plain_inverse(columns, families, step):
    out = columns.copy()
    for family in families:
        sweep(out, family, -step)
    return out


def symmetric(columns, families, step):
    out = columns.copy()
    for family in families[:-1]:
        sweep(out, family, step / 2)
    sweep(out, families[-1], step)
    for family in reversed(families[:-1]):
        sweep(out, family, step / 2)
    return out


def comm(a, b):
    return a @ b - b @ a


def commutator_sum(parts):
    return sum(comm(a, b) for a, b in combinations(parts, 2))


def double_commutators(parts):
    total = np.zeros_like(parts[0])
    for f in range(len(parts) - 1):
        k, rest = parts[f], sum(parts[f + 1:])
        total += comm(rest, comm(rest, k)) / 12
        total -= comm(k, comm(k, rest)) / 24
    return total


def norm(matrix):
    return np.linalg.norm(matrix, 2)


class Counted:
    """A number that counts the additions and multiplications done on it."""
    operations = 0

    def __init__(self, value):
        self.value = value

    def __add__(self, other):
        Counted.operations += 1
        return Counted(self.value + other.value)

    def __rmul__(self, factor):
        Counted.operations += 1
        return Counted(factor * self.value)


def counted_column(size):
    column = np.empty((size, 1), dtype=object)
    for site in range(size):
        column[site, 0] = Counted(1.0 + site)
    return column


# ---- uniform lattice: colouring, blocks, cost ----
L = 8
N = L * L
identity = np.eye(N)
uniform = square_families(L, np.ones)
parts = [family_matrix(f, N) for f in uniform]
ring_neighbours = np.roll(np.eye(L), 1, 0) + np.roll(np.eye(L), -1, 0)
K = -(np.kron(np.eye(L), ring_neighbours)
      + np.kron(ring_neighbours, np.eye(L)))
for i, j, hop in uniform:
    assert np.array_equal(np.sort(np.r_[i, j]), np.arange(N))
assert np.array_equal(sum(parts), K)

print("hopping t = 1; energies in t, times in 1/t")
print(f"uniform lattice: L = {L}, N = {N} sites")
print(f"block at step 0.1: cosh = {np.cosh(0.1):.6f}, "
      f"sinh = {np.sinh(0.1):.6f}")

for length in (4, 8, 16):
    size = length**2
    lattice = square_families(length, np.ones)
    counts = []
    for product in (plain, symmetric):
        Counted.operations = 0
        product(counted_column(size), lattice, 0.1)
        counts.append(Counted.operations)
    assert counts == [12 * size, 21 * size]
    print(f"operations, N = {size}: plain {counts[0]}, "
          f"symmetric {counts[1]}")
    if length == L:
        symmetric_count = counts[1]
Counted.operations = 0
vector = counted_column(N)[:, 0]
for row in expm(-0.1 * K).tolist():
    products = [a * v for a, v in zip(row, vector)]
    total = products[0]
    for term in products[1:]:
        total = total + term
dense_count = Counted.operations
assert dense_count == 2 * N**2 - N
print(f"operations, N = {N}: dense {dense_count}, "
      f"dense/symmetric = {dense_count / symmetric_count:.2f}")

# ---- random bond strengths: general identities and error orders ----
random_bonds = square_families(L, lambda n: rng.uniform(0.5, 1.5, n))
random_parts = [family_matrix(f, N) for f in random_bonds]
K_random = sum(random_parts)
for family, part in zip(random_bonds, random_parts):
    block_product = identity.copy()
    sweep(block_product, family, 0.1)
    assert norm(block_product - expm(-0.1 * part)) < 1e-12
P = plain(identity, random_bonds, 0.1)
S = symmetric(identity, random_bonds, 0.1)
assert norm(plain_inverse(P, random_bonds, 0.1) - identity) < 1e-12
assert norm(symmetric(S, random_bonds, -0.1) - identity) < 1e-12
reverse = plain(identity, random_bonds, -0.1).T
assert norm(np.linalg.inv(P) - reverse) < 1e-12
assert abs(np.linalg.det(P) - 1) < 1e-11
assert abs(np.linalg.det(S) - 1) < 1e-11
assert norm(S - S.T) < 1e-12 and np.linalg.eigvalsh(S)[0] > 0

first_order = commutator_sum(random_parts)
C_random = double_commutators(random_parts)
plain_rest, symmetric_rest = [], []
for step in (0.01, 0.005):
    exact = expm(-step * K_random)
    P = plain(identity, random_bonds, step)
    S = symmetric(identity, random_bonds, step)
    plain_rest.append(norm(P - exact - step**2 / 2 * first_order))
    symmetric_rest.append(norm(S - exact + step**3 * C_random))
plain_ratio = plain_rest[0] / plain_rest[1]
symmetric_ratio = symmetric_rest[0] / symmetric_rest[1]
assert abs(plain_ratio - 8) < 0.4
assert abs(symmetric_ratio - 16) < 0.8
print("random bonds, remainder after leading term, step halved:")
print(f"  ratio plain {plain_ratio:.3f}, symmetric {symmetric_ratio:.3f}")

# ---- uniform lattice: matrix errors and exact levels ----
assert norm(comm(parts[0], parts[2])) < 1e-12
assert norm(comm(parts[0], parts[3])) < 1e-12
assert norm(comm(parts[1], parts[2])) < 1e-12
assert norm(comm(parts[1], parts[3])) < 1e-12
assert norm(comm(random_parts[0], random_parts[2])) > 0.1
commutator_norm = norm(commutator_sum(parts))
assert abs(commutator_norm - 4) < 1e-10
print(f"uniform: norm of commutator sum = {commutator_norm:.4f} t^2")
print(f"uniform: norm of C = {norm(double_commutators(parts)):.4f} t^3")


def effective_level(q, step):
    return -2 / step * np.arcsinh(np.sinh(step) * np.cos(q))


momenta = 2 * np.pi * np.arange(L) / L
for step in (0.1, 0.05):
    exact = expm(-step * K)
    P = plain(identity, uniform, step)
    S = symmetric(identity, uniform, step)
    one_direction = effective_level(momenta, step)
    formula = np.sort(np.add.outer(one_direction, one_direction).ravel())
    levels_S = np.sort(-np.log(np.linalg.eigvalsh(S)) / step)
    eigenvalues_P = np.linalg.eigvals(P)
    assert np.max(np.abs(eigenvalues_P.imag)) < 1e-9
    levels_P = np.sort(-np.log(eigenvalues_P.real) / step)
    assert np.allclose(levels_S, formula, atol=1e-10, rtol=0)
    assert np.allclose(levels_P, formula, atol=1e-8, rtol=0)
    back = norm(symmetric(S, uniform, -step) - identity)
    mismatch = norm(expm(step * K) @ S - identity)
    assert back < 1e-12 < mismatch
    print(f"uniform, step {step}: norm(P-dense) = {norm(P - exact):.4e}, "
          f"norm(S-dense) = {norm(S - exact):.4e}")
    print(f"  S(-step)S(step)-1: {back:.0e}; "
          f"dense inverse times S, minus 1: {mismatch:.4e}")

rest = []
for step in (0.1, 0.05):
    q = np.pi / 4
    shift = effective_level(q, step) + 2 * np.cos(q)
    leading = -step**2 * np.cos(q) * np.sin(q)**2 / 3
    rest.append(shift - leading)
    print(f"level q = pi/4, step {step}: exact {-2 * np.cos(q):.6f} t, "
          f"checkerboard {effective_level(q, step):.6f} t")
    print(f"  shift {shift:.4e} t, leading formula {leading:.4e} t")
assert abs(rest[0] / rest[1] - 16) < 0.5
assert abs(effective_level(0.0, 0.1) + 2) < 1e-12
fine_q = np.linspace(0, np.pi / 2, 20001)
scaled = np.abs(effective_level(fine_q, 0.01) + 2 * np.cos(fine_q)) / 1e-4
assert abs(scaled.max() - 2 / (9 * np.sqrt(3))) < 1e-4
print(f"largest shift per direction / step^2 = {scaled.max():.4f} t^3, "
      f"at q = {fine_q[scaled.argmax()]:.4f} rad")

# ---- free Green function at fixed inverse temperature ----
beta = 2.0
steps = (0.1, 0.05, 0.025)
G_exact = np.linalg.inv(identity + expm(-beta * K_random))
odd, even, sym_error = [], [], []
for step in steps:
    slices = round(beta / step)
    P = plain(identity, random_bonds, step)
    S = symmetric(identity, random_bonds, step)
    power_P = np.linalg.matrix_power(P, slices)
    power_S = np.linalg.matrix_power(S, slices)
    error = np.linalg.inv(identity + power_P) - G_exact
    odd.append(norm(error - error.T) / 2)
    even.append(norm(error + error.T) / 2)
    sym_error.append(norm(np.linalg.inv(identity + power_S) - G_exact))
assert abs(odd[1] / odd[2] - 2) < 0.1
assert abs(even[1] / even[2] - 4) < 0.2
assert abs(sym_error[1] / sym_error[2] - 4) < 0.2
print(f"Green function error norms, random bonds, beta = {beta} /t:")
for n in (0, 1):
    print(f"  step {steps[n]}: P antisymmetric {odd[n]:.3e}, "
          f"P symmetric part {even[n]:.3e}, S {sym_error[n]:.3e}")

# ---- half-filled Hubbard ring, exact many-body slices ----
sites, particles, U = 6, 3, 4.0
states = list(combinations(range(sites), particles))
position = {state: n for n, state in enumerate(states)}
occupied = np.array(states)
ring = []
for parity in (0, 1):
    first = np.arange(parity, sites, 2)
    ring.append((first, (first + 1) % sites, np.ones(first.size)))
ring_parts = [family_matrix(f, sites) for f in ring]
K_ring = sum(ring_parts)


def many_body(one_body):
    """Matrix of sum_ij one_body[i,j] c_i^+ c_j for one spin species."""
    matrix = np.zeros((len(states), len(states)))
    for column, state in enumerate(states):
        for place, j in enumerate(state):
            others = state[:place] + state[place + 1:]
            for i in range(sites):
                if i not in others:
                    new = tuple(sorted(others + (i,)))
                    sign = (-1)**(place + new.index(i))
                    matrix[position[new], column] += sign * one_body[i, j]
    return matrix


def minors(matrix):
    """Action of a one-body propagator on Slater determinants."""
    rows = occupied[:, None, :, None]
    columns = occupied[None, :, None, :]
    return np.linalg.det(matrix[rows, columns])


def both_spins(one_body):
    single = many_body(one_body)
    unit = np.eye(len(states))
    return np.kron(single, unit) + np.kron(unit, single)


lifted = minors(expm(-0.1 * K_ring))
assert norm(lifted - expm(-0.1 * many_body(K_ring))) < 1e-12
occupation = np.zeros((len(states), sites))
occupation[np.arange(len(states))[:, None], occupied] = 1
doubles = (occupation @ occupation.T).ravel()
H = both_spins(K_ring) + np.diag(U * doubles)
energies, vectors = np.linalg.eigh(H)
E0, ground = energies[0], vectors[:, 0]
assert energies[1] - E0 > 1e-3
D0 = ground**2 @ doubles / sites
C_mean = ground @ both_spins(double_commutators(ring_parts)) @ ground
print(f"Hubbard ring: {sites} sites, {particles} up, {particles} down, "
      f"U = {U} t")
print(f"  exact energy {E0:.6f} t, double occupancy per site {D0:.6f}")
print(f"  ground-state mean of C = {C_mean:.6f} t^3")

extra_E, extra_D, extra_rest, measured, plain_E = [], [], [], [], []
for step in steps:
    half = np.exp(-step * U * doubles / 2)
    growth, double, energy = [], [], []
    for hopping_matrix in (expm(-step * K_ring),
                           symmetric(np.eye(sites), ring, step)):
        lifted = minors(hopping_matrix)
        transfer = half[:, None] * np.kron(lifted, lifted) * half
        values, vectors = np.linalg.eigh((transfer + transfer.T) / 2)
        leading_vector = vectors[:, -1]
        growth.append(-np.log(values[-1]) / step)
        double.append(leading_vector**2 @ doubles / sites)
        energy.append(leading_vector @ H @ leading_vector)
    lifted = minors(plain(np.eye(sites), ring, step))
    transfer = (half**2)[:, None] * np.kron(lifted, lifted)
    top = np.max(np.linalg.eigvals(transfer).real)
    plain_E.append(-np.log(top) / step - E0)
    extra_E.append(growth[1] - growth[0])
    extra_rest.append(extra_E[-1] - step**2 * C_mean)
    extra_D.append(double[1] - double[0])
    measured.append(energy[1] - E0)
    if step > 0.03:
        print(f"step {step}: growth energy minus exact: "
              f"dense {growth[0] - E0:.4e} t, "
              f"checkerboard {growth[1] - E0:.4e} t")
        print(f"  additional {extra_E[-1]:.4e} t, "
              f"step^2*mean(C) {step**2 * C_mean:.4e} t")
        print(f"  plain-order growth energy error {plain_E[-1]:.4e} t")
        print(f"  measured-energy error: dense {energy[0] - E0:.3e} t, "
              f"checkerboard {measured[-1]:.3e} t")
        print(f"  double-occupancy error: dense {double[0] - D0:.3e}, "
              f"additional {extra_D[-1]:.3e}")

assert abs(extra_rest[1] / extra_rest[2] - 16) < 1.5
assert abs(extra_D[1] / extra_D[2] - 4) < 0.15
assert abs(measured[1] / measured[2] - 16) < 1.0
assert abs(plain_E[1] / plain_E[2] - 4) < 0.15
print(f"ratios, step 0.05 to 0.025: additional growth energy "
      f"{extra_E[1] / extra_E[2]:.3f}, "
      f"measured energy {measured[1] / measured[2]:.3f}")
print("verified")
```

Running it gives:

```
hopping t = 1; energies in t, times in 1/t
uniform lattice: L = 8, N = 64 sites
block at step 0.1: cosh = 1.005004, sinh = 0.100167
operations, N = 16: plain 192, symmetric 336
operations, N = 64: plain 768, symmetric 1344
operations, N = 256: plain 3072, symmetric 5376
operations, N = 64: dense 8128, dense/symmetric = 6.05
random bonds, remainder after leading term, step halved:
  ratio plain 8.015, symmetric 16.016
uniform: norm of commutator sum = 4.0000 t^2
uniform: norm of C = 0.7454 t^3
uniform, step 0.1: norm(P-dense) = 2.0759e-02, norm(S-dense) = 8.3051e-04
  S(-step)S(step)-1: 1e-16; dense inverse times S, minus 1: 7.6034e-04
uniform, step 0.05: norm(P-dense) = 5.0473e-03, norm(S-dense) = 9.7901e-05
  S(-step)S(step)-1: 2e-15; dense inverse times S, minus 1: 9.3633e-05
level q = pi/4, step 0.1: exact -1.414214 t, checkerboard -1.415390 t
  shift -1.1765e-03 t, leading formula -1.1785e-03 t
level q = pi/4, step 0.05: exact -1.414214 t, checkerboard -1.414508 t
  shift -2.9450e-04 t, leading formula -2.9463e-04 t
largest shift per direction / step^2 = 0.1283 t^3, at q = 0.9554 rad
Green function error norms, random bonds, beta = 2.0 /t:
  step 0.1: P antisymmetric 4.936e-02, P symmetric part 3.987e-03, S 2.210e-03
  step 0.05: P antisymmetric 2.462e-02, P symmetric part 9.946e-04, S 5.534e-04
Hubbard ring: 6 sites, 3 up, 3 down, U = 4.0 t
  exact energy -3.668706 t, double occupancy per site 0.111066
  ground-state mean of C = -0.368923 t^3
step 0.1: growth energy minus exact: dense -3.4683e-02 t, checkerboard -3.8400e-02 t
  additional -3.7178e-03 t, step^2*mean(C) -3.6892e-03 t
  plain-order growth energy error -4.1944e-02 t
  measured-energy error: dense 9.290e-04 t, checkerboard 9.114e-04 t
  double-occupancy error: dense -2.491e-03, additional 9.429e-05
step 0.05: growth energy minus exact: dense -8.7298e-03 t, checkerboard -9.6539e-03 t
  additional -9.2410e-04 t, step^2*mean(C) -9.2231e-04 t
  plain-order growth energy error -1.0528e-02 t
  measured-energy error: dense 5.904e-05 t, checkerboard 5.790e-05 t
  double-occupancy error: dense -6.291e-04, additional 2.407e-05
ratios, step 0.05 to 0.025: additional growth energy 4.006, measured energy 15.935
verified
```
